# Principal index changes of gallium arsenide in a static electric field

## Problem

Without a field, a gallium arsenide crystal has the same refractive index \(n=3.4\) for every polarization. Its linear electro-optic coefficient is \(r_{41}=1.4\) pm/V. A uniform static field \(E=10\) V/µm is applied along the cube axis [001], which is taken as \(z\).

1. Find which electro-optic coefficients the crystal symmetry allows, and write the index ellipsoid in the field.
2. Find the principal axes and the changes of the principal indices, first as formulas and then as numbers.
3. How does the largest index change depend on the direction of the field?
4. Light of vacuum wavelength \(\lambda_0=1550\) nm travels along [110] through a layer 1 µm thick, with the field across the layer. Over what length does the field change the phase difference between the two polarizations by \(\pi\)? Compare this with light travelling along the field.
5. Estimate the main effects that the linear model leaves out.

The crystal is treated as lossless at \(\lambda_0\). SI and engineering units are used.

## Solution

### 1. Symmetry and the index ellipsoid

The index follows most directly from the inverse relative permittivity \(B\), defined by \(\mathcal E_i=\sum_j B_{ij}D_j/\varepsilon_0\), where \(\mathcal E\) and \(D\) belong to the light wave. For a plane wave with unit direction \(\mathbf s\) and index \(n'\), Maxwell's equations give

\[
\mathbf D=-\varepsilon_0 n'^2\,\mathbf s\times(\mathbf s\times\boldsymbol{\mathcal E})=\varepsilon_0 n'^2\,\boldsymbol{\mathcal E}_\perp ,
\]

where \(\perp\) marks the part perpendicular to \(\mathbf s\). If \(\mathbf D\) lies along a principal axis of \(B\) with eigenvalue \(b\), then \(\boldsymbol{\mathcal E}=b\mathbf D/\varepsilon_0\) is also perpendicular to \(\mathbf s\). Hence \(1=n'^2b\), or \(n'=b^{-1/2}\). The principal indices are the inverse square roots of the eigenvalues of \(B\).

To first order in the static field,

\[
B_{ij}=\frac{\delta_{ij}}{n^2}+\sum_k r_{ijk}E_k ,\qquad r_{ijk}=r_{jik}.
\]

The zincblende lattice of GaAs is unchanged by a half turn about each cube axis. The half turn about \(z\) reverses \(x\) and \(y\), so it multiplies \(r_{ijk}\) by \(-1\) for each index that is \(x\) or \(y\). A coefficient can survive only if the number of such indices is even. The other two half turns require the same of the pairs \((y,z)\) and \((z,x)\). The numbers of \(x\), \(y\) and \(z\) indices must therefore be all even or all odd. They add up to three, which is odd, so each of them is odd and equals one: \(i,j,k\) must all differ.

A third of a turn about [111] permutes \(x\to y\to z\to x\), so \(r_{xyz}=r_{yzx}=r_{zxy}\). Together with \(r_{ijk}=r_{jik}\) this makes all six remaining coefficients equal. Their common value is called \(r_{41}\), where 4 stands for the pair \(yz\) and 1 for \(x\).

The same reasoning shows why bulk silicon has no linear effect. Its lattice has inversion symmetry, and inversion multiplies every \(r_{ijk}\) by \((-1)^3\), so all of them vanish.

For a field along \(z\), the only change is \(B_{xy}=B_{yx}=r_{41}E\). The index ellipsoid \(\sum_{ij}B_{ij}x_ix_j=1\) becomes

\[
\frac{x^2+y^2+z^2}{n^2}+2r_{41}E\,xy=1 .
\]

### 2. Principal axes and index changes

Rotate the axes by 45° about \(z\), with \(x'=(x+y)/\sqrt2\) along [110] and \(y'=(y-x)/\sqrt2\) along the line \([1\bar10]\). Then \(x^2+y^2=x'^2+y'^2\) and \(2xy=x'^2-y'^2\), so

\[
\left(\frac1{n^2}+r_{41}E\right)x'^2+\left(\frac1{n^2}-r_{41}E\right)y'^2+\frac{z^2}{n^2}=1 .
\]

The cross term is gone, and these are the principal axes. Their directions do not depend on the strength of the field, because the crystal without field prefers no axis of its own.

For an eigenvalue \(1/n^2+\delta\), the index is

\[
n'=\left(\frac1{n^2}+\delta\right)^{-1/2}=n\,(1+n^2\delta)^{-1/2}
= n-\frac{n^3\delta}{2}+\frac{3n^5\delta^2}{8}-\dots
\]

With \(\delta=\pm r_{41}E\) and \(\delta=0\), the first order gives

\[
n_{[110]}=n-\Delta n,\qquad n_{[1\bar10]}=n+\Delta n,\qquad n_{[001]}=n,\qquad \Delta n=\tfrac12 n^3r_{41}E .
\]

The signs hold for \(r_{41}E>0\). Reversing the field exchanges the roles of [110] and \([1\bar10]\).

In numbers, \(E=10\) V/µm \(=10^7\) V/m, so

\[
r_{41}E=(1.4\times10^{-12}\ \text{m/V})(10^7\ \text{V/m})=1.4\times10^{-5},
\]

\[
\Delta n=\tfrac12(39.304)(1.4\times10^{-5})=2.75\times10^{-4}.
\]

The principal indices are 3.399725 along [110], 3.400275 along \([1\bar10]\) and 3.400000 along [001]. These digits show the differences; the absolute index is not known so finely. The two shifted indices differ by \(2\Delta n=5.50\times10^{-4}\).

The next term of the expansion, \(\tfrac38n^5(r_{41}E)^2=3.3\times10^{-8}\), raises both shifted indices. It is about \(10^{-4}\) of \(\Delta n\), so the first order suffices here. The expansion needs \(n^2r_{41}E\ll1\).

### 3. Other field directions

Let the field have unit direction \(\mathbf e\), and write the eigenvalues of the change of \(B\) as \(\lambda r_{41}E\). Then

\[
\begin{vmatrix}-\lambda&e_z&e_y\\ e_z&-\lambda&e_x\\ e_y&e_x&-\lambda\end{vmatrix}=0
\quad\Longrightarrow\quad
\lambda^3-\lambda-2p=0,\qquad p=e_xe_ye_z ,
\]

where \(e_x^2+e_y^2+e_z^2=1\) was used. Each first-order index change is \(-\lambda\,\Delta n\), with \(\Delta n\) as above.

If the field lies in a cube plane, \(p=0\) and \(\lambda=1,0,-1\). A field along [110] therefore gives the same three index values as one along [001], though on other axes.

For \(p>0\) there is a root \(\lambda_1>1\), since \(\lambda(\lambda^2-1)=2p\) rises from zero at \(\lambda=1\). The three roots have sum zero and product \(2p>0\), so the other two are negative and add up to \(-\lambda_1\). Neither exceeds \(\lambda_1\) in size. Thus \(\lambda_1\) sets the largest change, and it grows with \(p\). The product \(p\) is greatest when \(e_x^2=e_y^2=e_z^2=1/3\), where \(2p=2/(3\sqrt3)\) and \(\lambda_1=2/\sqrt3\approx1.155\). The case \(p<0\) is the same with all signs reversed.

At fixed field strength, the largest index change thus lies between \(2.75\times10^{-4}\), for a field in a cube plane, and \(3.18\times10^{-4}\), for a field along [111].

### 4. Phase modulation

Light travelling along [110] can be polarized along \([1\bar10]\), with index \(n+\Delta n\), or along [001], with index \(n\). The field changes their phase difference by \(2\pi\Delta n\,L/\lambda_0\). Setting this equal to \(\pi\) gives

\[
L=\frac{\lambda_0}{2\Delta n}=\frac{1550\ \text{nm}}{5.50\times10^{-4}}=2.82\ \text{mm}.
\]

The 1 µm layer needs \(V=10\) V across it. With layer thickness \(d\) and \(E=V/d\),

\[
VL=\frac{\lambda_0 d}{n^3r_{41}}=28.2\ \text{V mm}.
\]

A thinner layer lowers this product as long as the light stays within the layer.

Light travelling along the field sees both shifted indices, which differ by \(2\Delta n\). The length for \(\pi\) is then half as great, 1.41 mm. But now the voltage acts along the whole light path, so \(V=EL\approx14\) kV. Since \(E\) and \(L\) enter the phase only as the product \(EL\), a longer crystal does not lower this voltage. The advantage of the transverse arrangement is that \(d\) and \(L\) can be chosen separately. The factor of two in length comes from the crystal orientation, not from the light running along the field: in bulk crystal a field along [110] with light along \([1\bar10]\) is transverse and also gives the index difference \(2\Delta n\).

### 5. What the linear model leaves out

The material values in this section are rough typical ones.

**Strain.** GaAs is piezoelectric. With \(d_{14}\approx2.7\) pm/V the field produces a shear strain \(d_{14}E=2.7\times10^{-5}\). Through the photoelastic coefficient \(p_{44}\approx-0.07\), this changes \(B_{xy}\) by about \(1.9\times10^{-6}\) in size, some 13% of \(r_{41}E\). The change is linear in the field and obeys the same crystal symmetry, so it has the form found in part 1. A coefficient measured slowly on a free crystal already contains it, and \(r_{41}\) is taken here in that sense. Well above the acoustic resonances the strain cannot follow the field, and the coefficient differs by about this amount. A wide, thin layer on a thick substrate is held against this shear even in a slow field, so there the same correction applies at low frequencies too, and the length in part 4 is uncertain by about as much.

**Quadratic change near the absorption edge.** The field also smears the absorption edge. Let \(\mathcal E\) now denote photon energy, and model the edge by \(\mathcal E^2\varepsilon_2=A\sqrt{\mathcal E-E_g}\), with parabolic bands and a constant transition strength. The Kramers–Kronig relation and the partial fractions of \(1/[\mathcal E'(\mathcal E'^2-\mathcal E^2)]\) give, below the gap,

\[
\varepsilon_1-1=\frac{A}{\mathcal E^2}\,[G(\mathcal E)+G(-\mathcal E)-2G(0)],\qquad G(u)=-\sqrt{E_g-u},
\]

where a constant in \(G\) cancels. \(G(u)\) is a sum over electron–hole pairs of terms \(1/(\mathcal E'-u)\), and each term is a time integral of \(e^{i(u-\mathcal E')t/\hbar}\). In the field \(E\), the relative momentum of a pair runs as \(q+eE\tau\) for \(-t/2<\tau<t/2\). The time integral of its kinetic energy, with reduced mass \(m_r\), is

\[
\int_{-t/2}^{t/2}\frac{(q+eE\tau)^2}{2m_r}\,d\tau=\frac{q^2t}{2m_r}+\frac{e^2E^2t^3}{24m_r}.
\]

To lowest order, the last term multiplies the integrand by \(1-ie^2E^2t^3/(24m_r\hbar)\). Acting on \(e^{iut/\hbar}\), the factor \(t^3\) equals \(i\hbar^3d^3/du^3\). Therefore

\[
\Delta G=\frac W3\,G'''(u)=\frac W8(E_g-u)^{-5/2},\qquad W=\frac{(eE)^2\hbar^2}{8m_r},
\]

\[
\Delta\varepsilon=\frac{AW}{8\mathcal E^2}\left[(E_g-\mathcal E)^{-5/2}+(E_g+\mathcal E)^{-5/2}-2E_g^{-5/2}\right].
\]

An absorption coefficient \(\alpha=\varepsilon_2\mathcal E/(n\hbar c)\) of \(10^4\) cm⁻¹ at 50 meV above \(E_g=1.42\) eV gives \(A=4.41\) eV\(^{3/2}\). Electron and light-hole masses of 0.067 and 0.08 free-electron masses give \(m_r=0.0365\) and \(W=2.6\times10^{-5}\) eV³. At \(\mathcal E=0.80\) eV the bracket is about 2.6 eV\(^{-5/2}\), so \(\Delta\varepsilon=5.9\times10^{-5}\). The index rises by \(\Delta\varepsilon/(2n)=8.6\times10^{-6}\), or 3% of \(\Delta n\). Heavy holes would give a smaller \(W\). In this model the shift is the same for both polarizations, so it cancels in the phase difference of part 4. With the coupled heavy- and light-hole bands of real GaAs the shift is about 2–3% of \(\Delta n\) and somewhat larger for light polarized along the field. The two polarizations then differ by less than 1% of \(\Delta n\). The factor \((E_g-\mathcal E)^{-5/2}\) makes the effect grow quickly as the photon energy nears the gap, and there the linear model fails.

**Temperature.** With \(dn/dT\approx2.5\times10^{-4}\) K⁻¹, a warming of 1.1 K shifts the index by as much as the field does. In the bulk crystal this shift is the same for both polarizations, so it disturbs the phase of one beam far more than the phase difference in part 4.

**Residual doping.** Free electrons of density \(N\) and mass \(m\) follow the light field at angular frequency \(\omega\) and add \(-Ne^2/(\varepsilon_0m\omega^2)\) to the permittivity. This changes the index by that amount divided by \(2n\). For \(N=10^{15}\) cm⁻³ the result is \(-4.7\times10^{-6}\), or 1.7% of \(\Delta n\) in size. The electrons also fill states at the band edge and so block some absorption, which lowers the index further by an amount of the same order, not included here. Both parts vanish where the field has emptied the layer of electrons. The first part is proportional to \(N\) and would by itself exceed \(\Delta n\) at \(10^{17}\) cm⁻³. The fixed donors left behind make the field vary across the layer by \(eNd/(\varepsilon_s\varepsilon_0)=1.4\) V/µm for a static permittivity \(\varepsilon_s\approx12.9\). This is 14% of the field, but \(\Delta n\) is linear in \(E\), so under uniform illumination the mean field of 10 V/µm still fixes the phase.

**The real device.** The example resembles a reverse-biased p-i-n phase modulator with a 1 µm undoped layer. The index and \(r_{41}\) are typical of GaAs. The field, 0.10 MV/cm, is strong: a quarter to a third of the breakdown field, which is roughly 0.3–0.4 MV/cm, depends on the layer thickness and lies near 0.33 MV/cm for a 1 µm layer. Such a device also lacks the full overlap of the light with the field that part 4 assumes. If half of the guided light's weight lies in the layer, the length for \(\pi\) doubles to about 5.6 mm at the same voltage. A waveguide also has a phase difference between its polarizations without any field, and the length in part 4 refers to the change that the field adds to it. The 10 V across the layer include the built-in voltage of the junction, somewhat above 1 V. The field is therefore not zero without bias, and the phase change counted from zero bias is smaller than the one counted from zero field.

Numerical values quoted here were computed with a short program.
